# Piezoelectric stiffening of [100] and [110] waves in GaAs

**Q:** In GaAs, bulk waves along [100] show no piezoelectric stiffening, but a wave along [110] with displacement along [001] does. I was told that this is because zincblende coupling requires shear strain. But a transverse [100] wave is a shear wave too. What is wrong with the explanation?

**A:** It gives a necessary condition as if it were sufficient. Shear strain on the cube axes is needed to produce polarization, but stiffening also depends on how that polarization points relative to the wave vector. To see this we need the coupling tensor and then the field that the polarization produces.

Take an infinite, uniform, linear, lossless and insulating crystal. Let \(U_j\) be the displacement, \(S_{jk}=\tfrac12(\partial_jU_k+\partial_kU_j)\) the strain, \(T_{jk}\) the stress and \(E_i\) the electric field. With repeated indices summed,

\[
T_{jk}=c_{jklm}S_{lm}-e_{ijk}E_i,\qquad D_i=\varepsilon E_i+P_i,\qquad P_i=e_{ijk}S_{jk}.
\]

Here \(c_{jklm}\) is the stiffness at constant field, \(\varepsilon\) the permittivity at constant strain, and \(P_i\) the polarization caused by strain.

**Q:** Where does the shear requirement come from?

**A:** From the rotation axes. A half-turn about \(z\) reverses \(x\) and \(y\), so it multiplies \(e_{ijk}\) by \(-1\) for each index that is \(x\) or \(y\). The crystal is unchanged by this turn, so a nonzero component must contain an even number of such indices. The half-turn about \(x\) gives the same condition for \(y\) and \(z\). The numbers of \(x\), \(y\) and \(z\) indices are therefore all even or all odd. They add up to three, so each number is one: all three indices must differ.

The threefold axis along [111] permutes \(x,y,z\) cyclically, which gives \(e_{xyz}=e_{yzx}=e_{zxy}\). Since \(e_{ijk}=e_{ikj}\), all six surviving components equal one constant, \(e_{14}\). Then

\[
P_x=e_{xyz}S_{yz}+e_{xzy}S_{zy}=2e_{14}S_{yz},\qquad
P_y=2e_{14}S_{zx},\qquad P_z=2e_{14}S_{xy}.
\]

The constant \(e_{14}\) thus multiplies the engineering shear \(2S_{yz}\). Without shear on the cube axes there is no polarization, and that part of the explanation is right.

**Q:** So what does my transverse [100] wave do?

**A:** Let a plane wave have unit propagation direction \(\mathbf n\), unit displacement direction \(\mathbf u\), amplitude \(a\) and wave number \(k\):

\[
\mathbf U=a\,\mathbf u\sin\theta,\qquad \theta=k\,\mathbf n\cdot\mathbf r-\omega t .
\]

Its strain is \(S_{jk}=\tfrac12ka(n_ju_k+n_ku_j)\cos\theta\), so

\[
\mathbf P=e_{14}ka\,
(n_2u_3+n_3u_2,\; n_3u_1+n_1u_3,\; n_1u_2+n_2u_1)\cos\theta .
\]

For \(\mathbf n=[100]\) and \(\mathbf u=[001]\), this is \(\mathbf P=e_{14}ka\,(0,1,0)\cos\theta\). The wave is polarized, but across its direction of travel.

For \(\mathbf n=[110]/\sqrt2\) and the same \(\mathbf u\), it is \(\mathbf P=e_{14}ka\,(1,1,0)\cos\theta/\sqrt2\). The magnitude is the same, but now \(\mathbf P\) lies along \(\mathbf n\).

**Q:** Why should the direction matter, if the magnitude is the same?

**A:** Because bound charge comes from \(-\nabla\cdot\mathbf P\), and in a plane wave everything varies along \(\mathbf n\) alone. Only the component of \(\mathbf P\) along \(\mathbf n\) contributes to the divergence. That component is

\[
\mathbf n\cdot\mathbf P=e_{14}kaG\cos\theta,\qquad
G=2(n_2n_3u_1+n_3n_1u_2+n_1n_2u_3).
\]

The factor 2 arises because each product appears twice; for example, \(n_1n_2u_3\) comes once from \(n_1P_x\) and once from \(n_2P_y\). Differentiating the cosine gives the bound charge density

\[
-\nabla\cdot\mathbf P=e_{14}k^2aG\sin\theta .
\]

Sound is much slower than light, so we first use the quasi-static approximation \(\mathbf E=-\nabla\phi\). The field then points along \(\mathbf n\). Without free charge, \(\nabla\cdot\mathbf D=0\), which for a plane wave means \(\mathbf n\cdot\mathbf D=0\). Hence

\[
\mathbf E=-\mathbf n\,\frac{\mathbf n\cdot\mathbf P}{\varepsilon}
=-\mathbf n\,\frac{e_{14}kaG}{\varepsilon}\cos\theta,\qquad
\phi=\frac{e_{14}aG}{\varepsilon}\sin\theta .
\]

Along [100], two components of \(\mathbf n\) vanish, so every product \(n_in_j\) with \(i\ne j\) is zero. Then \(G=0\) for any displacement, longitudinal or transverse. Along [110] with displacement along [001], \(G=2\cdot\tfrac1{\sqrt2}\cdot\tfrac1{\sqrt2}=1\).

**Q:** How does the field turn into extra stiffness, and why is the sign positive?

**A:** Put the field into the equation of motion, \(\rho\ddot U_j=\partial_kT_{jk}\), where \(\rho\) is the density. The three terms are

\[
\rho\ddot U_j=-\rho\omega^2a\,u_j\sin\theta,
\]

\[
c_{jklm}\partial_kS_{lm}=-k^2a\,\Gamma_{jl}u_l\sin\theta,\qquad
\Gamma_{jl}=c_{jklm}n_kn_m,
\]

\[
-e_{ijk}\partial_kE_i=-k^2a\,\frac{e_{14}G}{\varepsilon}\,e_{ijk}n_in_k\sin\theta .
\]

In the last line one minus sign stands in front, one comes from \(\mathbf E\) and one from differentiating the cosine, so one minus sign remains. The contraction is \(e_{ijk}n_in_k=e_{14}g_j\), with \(\mathbf g=2(n_2n_3,n_3n_1,n_1n_2)\), and \(G=\mathbf g\cdot\mathbf u\). Dividing by \(-k^2a\sin\theta\) and writing \(v=\omega/k\) gives

\[
\rho v^2u_j=\Gamma_{jl}u_l+\frac{e_{14}^2}{\varepsilon}\,g_j(\mathbf g\cdot\mathbf u).
\]

Suppose that \(\mathbf u\) is an elastic eigenvector, \(\Gamma\mathbf u=c\,\mathbf u\), and remains a solution with the field present. Taking the scalar product with \(\mathbf u\) gives

\[
\rho v^2=c+\frac{e_{14}^2}{\varepsilon}G^2 .
\]

For [110] propagation, \(\mathbf g=(0,0,1)\) is parallel to the [001] displacement, so the condition holds. For propagation in the (001) plane, cubic elasticity gives \(\Gamma_{zz}=c_{44}(n_1^2+n_2^2)=c_{44}\) and no coupling between \(z\) and the other displacements. Therefore

\[
\rho v^2_{[100],[001]}=c_{44},\qquad
\rho v^2_{[110],[001]}=c_{44}+\frac{e_{14}^2}{\varepsilon}.
\]

The sign is positive because the field costs energy. The elastic energy density is \(\tfrac12c(ka)^2\cos^2\theta\), and the field adds

\[
\tfrac12\varepsilon E^2=\tfrac12\frac{e_{14}^2G^2}{\varepsilon}(ka)^2\cos^2\theta .
\]

Deforming the crystal therefore takes more work. With \(K^2=e_{14}^2/(\varepsilon c_{44})\), the electric share of the potential energy in the stiffened wave is \(K^2/(1+K^2)\).

**Q:** How large is the effect in numbers?

**A:** Take a model zincblende crystal with round parameters, which are not measured GaAs data: \(\rho=5000\) kg/m³, \(c_{11}=120\) GPa, \(c_{12}=50\) GPa, \(c_{44}=60\) GPa, \(e_{14}=0.2\) C/m² and relative permittivity 10, so \(\varepsilon=8.854\times10^{-11}\) F/m. Let the wavelength be 1 µm and the displacement amplitude 1 pm. Then

\[
ka=(6.283\times10^6\ \mathrm{m^{-1}})(10^{-12}\ \mathrm m)=6.283\times10^{-6}.
\]

Both [001]-polarized waves have this total engineering shear, meaning the root of the summed squares of the three engineering shears. Both have the polarization amplitude \(0.2\times6.283\times10^{-6}\) C/m² \(=1.257\) µC/m². Along [100], its component along \(\mathbf n\) is zero; along [110], it is the full 1.257 µC/m². That gives a field amplitude of 14.2 kV/m and a potential amplitude of 2.26 mV. The added stiffness is

\[
\frac{e_{14}^2}{\varepsilon}=\frac{0.2^2}{8.854\times10^{-11}}\ \mathrm{Pa}=0.452\ \mathrm{GPa},
\qquad K^2=\frac{0.452}{60}=0.0075 .
\]

The speed rises from \(\sqrt{60\times10^9/5000}=3464\) m/s to \(\sqrt{60.452\times10^9/5000}=3477\) m/s, an increase of 0.38 percent relative to the [100] speed. This is close to \(K^2/2\), as expanding the square root for small \(K^2\) requires. At the same wavelength the frequencies are 3.464 and 3.477 GHz. The electric share of the potential energy is 0.75 percent.

**Q:** Could I see the change by turning the propagation direction gradually?

**A:** Yes. Keep the displacement along [001] and turn \(\mathbf n\) by an angle \(\alpha\) from [100] in the (001) plane. Then \(\mathbf n=(\cos\alpha,\sin\alpha,0)\), and \(G=2\cos\alpha\sin\alpha=\sin2\alpha\), so

\[
\rho v^2=c_{44}+\frac{e_{14}^2}{\varepsilon}\sin^22\alpha .
\]

The elastic part stays fixed, so the variation is purely piezoelectric. The model crystal gains 0.113 GPa at 15°, 0.339 GPa at 30° and 0.452 GPa at 45°. For a small misalignment from [100], in radians, the gain is approximately \(4\alpha^2e_{14}^2/\varepsilon\). It starts quadratically, so a small tilt in this plane adds little stiffening. A tilt out of this plane can also change the elastic part.

**Q:** Can I at least say that longitudinal waves are unstiffened, since they involve no shear?

**A:** No, because shear here refers to the cube axes, not to the propagation direction. Four cases separate the conditions:

- Longitudinal [100]: there is no cube-axis shear, \(\mathbf P=0\), and the stiffness is \(c_{11}\).
- Longitudinal [110]: \(2S_{xy}\) has amplitude \(ka\), but \(\mathbf P\) lies along [001], across \(\mathbf n\). The stiffness remains \((c_{11}+c_{12}+2c_{44})/2=145\) GPa.
- Transverse [110] with displacement along \([1\bar10]\): the strain is a stretch along one cube axis and an equal compression along another. There is no cube-axis shear, so \(\mathbf P=0\), although the wave is transverse.
- Longitudinal [111]: all three cube-axis shears are equal and \(\mathbf P\) lies along \(\mathbf n\). Here \(\mathbf g=\tfrac23(1,1,1)\), so \(G=2/\sqrt3\) and \(G^2=4/3\). The elastic stiffness \((c_{11}+2c_{12}+4c_{44})/3=153.3\) GPa rises by \(\tfrac43\times0.452=0.602\) GPa.

Whether a wave is longitudinal or transverse therefore does not decide the matter; for a pure mode, the value of \(G\) does.

**Q:** You assumed a quasi-static field. Doesn't the oscillating transverse polarization of my [100] wave radiate or at least produce some field?

**A:** It produces a very small field bound to the wave. Maxwell's equations in a nonmagnetic crystal give \(\nabla\times\nabla\times\mathbf E=-\mu_0\ddot{\mathbf D}\). For a plane wave this becomes

\[
k^2[\mathbf E-\mathbf n(\mathbf n\cdot\mathbf E)]=\mu_0\omega^2\mathbf D .
\]

The component along \(\mathbf n\) again gives \(\mathbf n\cdot\mathbf D=0\), so the longitudinal field is unchanged. Across \(\mathbf n\), division by \(k^2\) gives \(\mathbf E_\perp=\mu_0v^2(\varepsilon\mathbf E_\perp+\mathbf P_\perp)\), and hence

\[
\mathbf E_\perp=\frac{\mu_0v^2}{1-\varepsilon\mu_0v^2}\,\mathbf P_\perp .
\]

For the [100] wave with displacement along [001], \(P_y=e_{14}ka\cos\theta\) and \(T_{xz}=2c_{44}S_{xz}-e_{14}E_y\). The stiffness therefore changes by

\[
\Delta c=-\frac{e_{14}^2\mu_0v^2}{1-\varepsilon\mu_0v^2}.
\]

This is a softening, since the transverse field is in phase with \(\mathbf P\) instead of opposing it. In the model crystal \(\varepsilon\mu_0v^2=1.3\times10^{-9}\), and the change is \(-1.0\times10^{-11}\) relative to \(c_{44}\). "Not stiffened" therefore holds in full electrodynamics as well, and "unchanged" holds to this accuracy.

**Q:** When would the [110] stiffening fail to appear in a real sample?

**A:** When mobile carriers screen the longitudinal field. Suppose that the conductivity is \(\sigma\) and that carrier diffusion can be neglected. With \(\mathcal D\) the carrier diffusion coefficient, the condition \(\mathcal D k^2\ll\omega\) keeps the error small compared with \(e_{14}^2/\varepsilon\), though not necessarily compared with the small remainder left at high conductivity. For the 1 µm wave above, the condition requires \(\mathcal D\) well below 5.5 cm²/s. Electrons in lightly doped GaAs at room temperature have \(\mathcal D\) of order 200 cm²/s, so for them the estimate applies only to wavelengths well above about 40 µm. For complex amplitudes varying as \(e^{-i\omega t}\), the total current along \(\mathbf n\) must vanish:

\[
-i\omega(\varepsilon E+P)+\sigma E=0
\quad\Longrightarrow\quad
E=-\frac{P}{\varepsilon+i\sigma/\omega}.
\]

The added stiffness \(e_{14}^2/\varepsilon\) is then replaced by \(e_{14}^2/(\varepsilon+i\sigma/\omega)\), whose real part is

\[
\frac{e_{14}^2}{\varepsilon}\,\frac{1}{1+(\sigma/\omega\varepsilon)^2}.
\]

For \(\sigma\ll\omega\varepsilon\) the insulating result returns. For \(\sigma\gg\omega\varepsilon\) the carriers cancel the field, and the [110] wave falls back to \(c_{44}\), even though its shear strain and strain-induced polarization are still there. At \(\sigma=\omega\varepsilon\) half of the added stiffness remains. To see nearly all of it, in this model without diffusion, you need a sample whose conductivity is well below \(\omega\varepsilon\) at your measuring frequency.

For short waves diffusion changes this rule. Let \(\rho_f\) be the oscillating free charge density. The current along \(\mathbf n\) is \(\sigma E-ik\mathcal D\rho_f\), continuity gives \(-i\omega\rho_f+ik(\sigma E-ik\mathcal D\rho_f)=0\), and Gauss's law gives \(ik(\varepsilon E+P)=\rho_f\). Eliminating \(\rho_f\) gives

\[
E=-\frac{P}{\varepsilon+\sigma/(\mathcal Dk^2-i\omega)},
\]

which reduces to the result above for \(\mathcal D=0\). For \(\mathcal Dk^2\gg\omega\) the surviving fraction of the added stiffness is about \(1/(1+\sigma/\varepsilon\mathcal Dk^2)\), so the conductivity must be compared with \(\varepsilon\mathcal Dk^2\) instead of \(\omega\varepsilon\). For the 1 µm wave with \(\mathcal D=200\) cm²/s, \(\mathcal Dk^2/\omega\approx36\), and in this drift-diffusion description about 97 percent of the stiffening survives at \(\sigma=\omega\varepsilon\).

## Computed results

```
density: 5000 kg/m^3
c11, c12, c44: 120, 50, 60 GPa
e14: 0.20 C/m^2
relative permittivity: 10
permittivity eps: 8.8542e-11 F/m
wavelength: 1.0 um
displacement amplitude: 1.0 pm
wave number k: 6.2832e+06 1/m
e14^2/eps: 0.4518 GPa
K^2 = e14^2/(eps c44): 0.00753 (dimensionless)
Displacement along [001], propagation [100] and [110]:
total engineering shear [100]: 6.2832e-06 (dimensionless)
total engineering shear [110]: 6.2832e-06 (dimensionless)
P amplitude vector [100]: (0.0000, 1.2566, 0.0000) uC/m^2
P amplitude vector [110]: (0.8886, 0.8886, 0.0000) uC/m^2
P amplitude size [100]: 1.2566 uC/m^2
P amplitude size [110]: 1.2566 uC/m^2
P component along n [100]: 0.0000 uC/m^2
P component along n [110]: 1.2566 uC/m^2
potential amplitude [110]: 2.2588 mV
electric field amplitude [110]: 14.193 kV/m
stiffness [100]: 60.0000 GPa
stiffness [110]: 60.4518 GPa
speed [100]: 3464.10 m/s
speed [110]: 3477.12 m/s
speed difference: 13.02 m/s
relative speed increase: 0.3758 percent
frequency [100]: 3.46410 GHz
frequency [110]: 3.47712 GHz
frequency difference: 13.02 MHz
electric share of potential energy [110]: 0.7473 percent
Stiffness added at angle from [100] in the (001) plane:
  0 degrees: 0.0000 GPa
  15 degrees: 0.1129 GPa
  30 degrees: 0.3388 GPa
  45 degrees: 0.4518 GPa
Longitudinal waves, elastic stiffness and piezoelectric addition:
  [100]: 120.0000 GPa, 0.0000 GPa
  [110]: 145.0000 GPa, 0.0000 GPa
  [111]: 153.3333 GPa, 0.6024 GPa
engineering shear, longitudinal [110]: 6.2832e-06
eps mu0 v^2 for [100] shear wave: 1.3352e-09 (dimensionless)
Maxwell stiffness change, [100] shear wave: -0.6032 Pa
same change relative to c44: -1.0053e-11 (dimensionless)
```
